# Opposite index changes in GaAs with a field along [001]

Light travels down a GaAs waveguide grown on a (001) wafer and cleaved along a $\langle110\rangle$ direction. A voltage across the layers puts a static field along the growth axis [001]. Light polarised in the plane of the wafer changes its phase, and it changes with the opposite sign if the guide is turned by 90° on the same wafer. Light polarised along the field itself does not respond to first order. This is odd at first sight, because the crystal is cubic and without a field has one index for all polarisations.

The bonds show where the difference can come from. An atom at the origin has four neighbours, along $(1,1,1)$, $(-1,-1,1)$, $(1,-1,-1)$ and $(-1,1,-1)$. The two upper bonds lie in the plane containing [110], the two lower ones in the plane containing $[1\bar10]$. At an atom of the other element the arrangement is upside down. Because Ga and As differ, the two contributions need not cancel, and a field along [001], which tells up from down, can tell [110] from $[1\bar10]$. In silicon, where all atoms are alike, they cancel to first order.

The result to be derived is, to first order in the static field $E$,

$$\Delta n_{[110]}=-\tfrac12 n^3r_{41}E,\qquad \Delta n_{[1\bar10]}=+\tfrac12 n^3r_{41}E,\qquad \Delta n_{[001]}=0 .$$

Here $n$ is the index without field. The label gives the direction of the optical displacement $\mathbf D$, not the direction of travel. The light lies below the band gap, absorption is neglected, and the response is local.

## First derivation: the impermeability tensor

**Definition.** Let $\boldsymbol{\mathcal E}$ be the optical field and $B$ the inverse of the relative permittivity tensor, so that $\epsilon_0\boldsymbol{\mathcal E}=B\mathbf D$. The electro-optic coefficients are defined by

$$B_{ij}=\frac{\delta_{ij}}{n^2}+r_{ijk}E_k ,$$

with summation over $k$. Without absorption or a magnetic field $B$ is real and symmetric, hence $r_{ijk}=r_{jik}$. In the short notation the pairs $yz$, $zx$, $xy$ are numbered 4, 5, 6, so $r_{41}=r_{yzx}$ and $r_{63}=r_{xyz}$. No factor of 2 enters this renaming.

**Symmetry.** GaAs has the point group $\bar43m$. A half turn about $z$ reverses $x$ and $y$. It multiplies $r_{ijk}$ by $-1$ for each index that is $x$ or $y$, so a surviving coefficient has $N_x+N_y$ even, where $N_x$ counts the indices equal to $x$. Half turns about $x$ and $y$ make $N_y+N_z$ and $N_z+N_x$ even too. The three counts therefore have the same parity. Their sum is 3, so all are odd, and each equals 1: only coefficients with three different indices survive.

The threefold axis $x\to y\to z\to x$ gives $r_{xyz}=r_{yzx}=r_{zxy}$, and exchange of the first two indices supplies the other three. All six are equal to $r_{41}$.

Absence of an inversion centre is not sufficient for this. The group 432 also lacks one, but contains a quarter turn $x\to y$, $y\to-x$, $z\to z$, which requires $r_{xyz}=-r_{yxz}=-r_{xyz}=0$. In $\bar43m$ the quarter turn comes with $z\to-z$, and this second sign saves the coefficient. A count of invariant tensors by group characters gives one constant for $\bar43m$ and none for 432.

The same argument shows what is convention. Turning the coordinate axes by 90° about [001] changes the sign of $r_{41}$ and exchanges the names [110] and $[1\bar10]$. The opposition of the two shifts and their magnitude do not depend on this choice. Which diagonal gains index for a given field is physical too, but to state it one must say where the Ga and As atoms sit relative to the axes.

**What a wave measures.** For a plane wave with unit normal $\mathbf s$ and index $N$, the wavevector is $N(\omega/c)\mathbf s$. Maxwell's curl equations give

$$\mathbf s\times(\mathbf s\times\boldsymbol{\mathcal E})N^2=-\mathbf D/\epsilon_0 .$$

Since $\mathbf s\times(\mathbf s\times\boldsymbol{\mathcal E})=-P\boldsymbol{\mathcal E}$, where $P$ removes the component along $\mathbf s$, this is $N^2P\boldsymbol{\mathcal E}=\mathbf D/\epsilon_0$. Inserting $\epsilon_0\boldsymbol{\mathcal E}=B\mathbf D$ gives

$$PB\,\mathbf D=\frac1{N^2}\mathbf D,\qquad \mathbf s\cdot\mathbf D=0 .$$

So $1/N^2$ is an eigenvalue of $B$ restricted to the plane normal to $\mathbf s$. If $\mathbf D$ lies along a principal axis of $B$ and $\mathbf s$ is perpendicular to it, $1/N^2$ is the principal value itself.

**Diagonalisation.** With the field along $z$ the new elements are $B_{xy}=B_{yx}=r_{41}E$:

$$B=\begin{pmatrix}1/n^2&r_{41}E&0\\ r_{41}E&1/n^2&0\\0&0&1/n^2\end{pmatrix}.$$

The corresponding index ellipsoid is $(x^2+y^2+z^2)/n^2+2r_{41}E\,xy=1$; the 2 arises because $xy$ and $yx$ both contribute. Acting on $(1,1,0)$, the matrix returns the same vector times $1/n^2+r_{41}E$. Acting on $(1,-1,0)$ it gives the factor $1/n^2-r_{41}E$, and on $(0,0,1)$ the factor $1/n^2$.

For [110] this means

$$N=\left(\frac1{n^2}+r_{41}E\right)^{-1/2}=n\,(1+n^2r_{41}E)^{-1/2}.$$

With $(1+u)^{-1/2}=1-\frac12u+\frac38u^2-\dots$ and $u=n^2r_{41}E$,

$$N_{[110]}=n-\tfrac12n^3r_{41}E+\tfrac38n^5r_{41}^2E^2-\dots$$

The index for $[1\bar10]$ follows by reversing $E$, and that for [001] is $n$. The linear terms are the stated result.

**Other directions in the plane.** Let $\mathbf D$ lie along $\mathbf p=(\cos\varphi,\sin\varphi,0)$ and let the wave travel along $(-\sin\varphi,\cos\varphi,0)$. The plane normal to travel is spanned by $\mathbf p$ and $z$. $B$ does not couple these two, so $\mathbf p$ is an eigenpolarisation for every $\varphi$, with

$$\frac1{N^2}=\mathbf p\cdot B\mathbf p=\frac1{n^2}+2r_{41}E\sin\varphi\cos\varphi,\qquad \Delta n=-\tfrac12n^3r_{41}E\sin2\varphi .$$

The effect vanishes for polarisation along a cube edge and is largest along the two face diagonals. In this geometry, then, a guide along $\langle110\rangle$ has the largest linear phase shift for a given field.

## Second derivation: symmetry of the permittivity and a slow envelope

This route does not diagonalise a tensor. It finds the axes and signs from symmetry and the magnitude from the growth of phase along the beam.

**Axes.** Let $\varepsilon(E)$ be the relative permittivity tensor in the presence of the field. Operations of $\bar43m$ that leave a vector along $z$ unchanged leave $\varepsilon(E)$ unchanged. The half turn about $z$ is one; it forces $\varepsilon_{xz}=\varepsilon_{yz}=0$. The mirror that exchanges $x$ and $y$ is another. It keeps [110] and reverses $[1\bar10]$, so the element connecting these two directions must vanish. Hence [110], $[1\bar10]$ and [001] are principal axes, whatever the strength of the field.

**Signs.** Now apply the fourfold rotoinversion $x\to y$, $y\to-x$, $z\to-z$, called $S$. It maps the crystal onto itself but reverses the field, so that

$$\varepsilon(-E)=S\,\varepsilon(E)\,S^{T}.$$

It also carries the line [110] into the line $[1\bar10]$, and the line [001] into itself. For the principal values this means

$$\varepsilon_{[110]}(-E)=\varepsilon_{[1\bar10]}(E),\qquad \varepsilon_{[001]}(-E)=\varepsilon_{[001]}(E).$$

The second relation removes every odd power of $E$ along [001], the linear one included. In the first, write the linear parts as $aE$ for [110] and $bE$ for $[1\bar10]$. Then $-aE=bE$: the two changes are opposite.

**Magnitude.** One constant $a$ is left, which symmetry cannot supply. It is tied to $r_{41}$ by the definition of $B$. From $B\varepsilon=1$, to first order,

$$\frac{1}{n^2}\,\delta\varepsilon+\delta B\,n^2=0\quad\Rightarrow\quad\delta\varepsilon=-n^4\,\delta B .$$

Along the unit vector $\mathbf p=(1,1,0)/\sqrt2$ the change is $\mathbf p\cdot\delta B\,\mathbf p=\frac12(r_{41}E+r_{41}E)=r_{41}E$, so $\delta\varepsilon_{[110]}=-n^4r_{41}E$.

**Phase.** Consider a wave travelling along a coordinate $s$, perpendicular to its polarisation and along another principal axis. The wave equation is

$$\frac{d^2\mathcal E}{ds^2}+\frac{\omega^2}{c^2}(n^2+\delta\varepsilon)\mathcal E=0 .$$

Put $\mathcal E=A(s)e^{iks}$ with $k=n\omega/c$. The term $-k^2A$ cancels the one with $n^2$, leaving

$$A''+2ikA'+\frac{\omega^2}{c^2}\delta\varepsilon\,A=0 .$$

For a weak perturbation $A$ changes little over a wavelength and $A''$ can be dropped. Then

$$A'=\frac{i\omega^2\delta\varepsilon}{2kc^2}A=i\,\frac{\omega}{c}\,\frac{\delta\varepsilon}{2n}\,A .$$

An index change $\Delta n$ would give $A'=i(\omega/c)\Delta n\,A$. Therefore $\Delta n=\delta\varepsilon/(2n)$, which is $-\frac12n^3r_{41}E$ for [110], $+\frac12n^3r_{41}E$ for $[1\bar10]$, and zero for [001].

The neglected term can be sized. With $A\propto e^{i(\omega/c)\Delta n\,s}$, the ratio $|A''|/|2kA'|$ is $|\Delta n|/(2n)$, about $4\times10^{-5}$ for the example below.

## What each derivation assumes

Both assume a local, lossless response and the symmetry $\bar43m$, and both take the value of $r_{41}$ as given. They differ in what they need and what they yield.

The first assumes a uniform field and a plane wave, and solves Maxwell's equations for the given $B$ without approximation before expanding. It covers any direction of travel. It needs the full form of the tensor $r_{ijk}$.

The second needs three symmetry operations, plus the threefold axis to write $r_{63}$ as $r_{41}$. Its statement about [001] reaches further: no odd power of the field contributes, even where $B$ is no longer linear in $E$. The envelope also allows the field to vary slowly along the beam. Integrating $A'/A$ for $[1\bar10]$ gives the phase

$$\phi=\frac{2\pi}{\lambda}\,\frac{n^3r_{41}}2\int E\,ds ,$$

with $\lambda$ the vacuum wavelength. If the field reverses halfway, the phase gained in the first half is lost in the second. The price is that reflections and terms of relative order $\Delta n/n$ are dropped.

The two also part at second order. Taking $B$ as linear in $E$ gives the term $+\frac38n^5r_{41}^2E^2$. Taking $\varepsilon$ as linear instead gives $N=n(1\mp n^2r_{41}E)^{1/2}$, whose second-order term is $-\frac18n^5r_{41}^2E^2$. Neither is a prediction for the crystal, since a true quadratic coefficient must be added at this order. The linear result does not depend on the choice.

## A phase modulator

Take rough GaAs-like values: $n=3.4$, $r_{41}=1.4$ pm/V, wavelength 1550 nm, and 0.10 MV/cm across an undoped layer 500 nm thick, which is a total drop of 5 V. The guide runs along [110] for 3 mm. Its TE light is polarised along $[1\bar10]$.

In SI units the field is $10^7$ V/m, so $r_{41}E=1.4\times10^{-5}$, and

$$\tfrac12n^3r_{41}E=\tfrac12(39.3)(1.4\times10^{-5})=2.75\times10^{-4}.$$

A numerical solution of Maxwell's eigenproblem, made with the permittivity tensor, gives $-2.75095\times10^{-4}$ for [110] and $+2.75161\times10^{-4}$ for $[1\bar10]$. Along [001] it finds no change at the precision of the arithmetic. The first two do not quite cancel: their sum is $6.68\times10^{-8}$, equal to twice the term $\frac38n^5r_{41}^2E^2$. With $\mathbf D$ at 30° from [100] the shift is $-2.38\times10^{-4}$, in agreement with the factor $\sin60°$.

For a plane wave filling the uniform field, the phase over 3 mm is

$$\phi=\frac{2\pi(2.75\times10^{-4})(3\times10^{-3}\ \mathrm m)}{1.55\times10^{-6}\ \mathrm m}=3.35\ \mathrm{rad}.$$

The length for a phase $\pi$ is $\lambda/(2\Delta n)=\lambda/(n^3r_{41}E)=2.82$ mm.

**Light along the field.** If the wave travels along [001] instead, both [110] and $[1\bar10]$ are eigenpolarisations, and their indices differ by $n^3r_{41}E=5.5\times10^{-4}$. Light entering with its polarisation along [100] is an equal mixture of the two and becomes elliptical. At the same field, a phase difference $\pi$ needs half the previous length, 1.41 mm. But the voltage now drops along the path: $0.10$ MV/cm over $0.141$ cm is 14 kV. This voltage equals $\lambda/(2n^3r_{41})$ and does not depend on the length. In the transverse geometry length and layer thickness are separate, which is why a few volts suffice there.

## Where a real modulator departs from the model

A guide does not carry a uniform plane wave: part of the light runs outside the layer that holds the field. For a slab with cladding index 3.20, the TE field obeys $\mathcal E''+k_0^2(\varepsilon-N_{\rm eff}^2)\mathcal E=0$ across the layers, with $k_0=2\pi/\lambda$. Perturb $\varepsilon$, multiply the first-order equation by $\mathcal E$ and integrate. The terms with the changed field cancel after two integrations by parts, leaving

$$\delta(N_{\rm eff}^2)=\frac{\int\delta\varepsilon\,\mathcal E^2dz}{\int\mathcal E^2dz},\qquad \frac{dN_{\rm eff}}{dn}=\frac{n}{N_{\rm eff}}\,\Gamma ,$$

where $\Gamma$ is the fraction of $\int\mathcal E^2dz$ in the core. With $\Gamma=0.740$ and $N_{\rm eff}=3.306$ the factor is 0.761, and the $\pi$ length grows from 2.82 to 3.70 mm. TM light is polarised along [001] only in part: its mode also has a field component along the guide, which does feel the linear effect. That contribution is not sized here.

**Strain.** In a crystal free to deform, the field also causes a shear through the piezoelectric effect, with $S_{xy}=d_{14}E/2$. The elasto-optic effect turns this into $\delta B_{xy}=2p_{44}S_{xy}=p_{44}d_{14}E$, which has the same form as the direct effect. The rough magnitudes $p_{44}=0.07$ and $d_{14}=2.7$ pm/V give 0.19 pm/V, or 14 % of $r_{41}$. For such a crystal the coefficient for slow fields therefore differs from the one for fields too fast for the strain to follow. In the thin layer of the example, the much thicker wafer beneath, which carries almost no field, holds back this in-plane shear even when the field is slow. For a layer much wider than it is thick, the coefficient at fixed strain is then the better choice at low frequencies too. A narrow ridge etched through the layer can relax sideways, and in the limit of full sideways relaxation the strain part for TE light is about as large as in the free crystal.

**Quadratic effect.** The field also acts on the band edge. A virtual electron-hole pair of reduced mass $\mu$ is created and destroyed at zero separation. If it lives for a time $t$, the field makes its relative momentum run from $-eEt/2$ to $eEt/2$. The kinetic energy, integrated over this time and divided by $\hbar$, is the extra phase $e^2E^2t^3/(24\mu\hbar)$. To first order its factor is $1-ie^2E^2t^3/(24\mu\hbar)$. Acting on $e^{iWt/\hbar}$, with $W$ the photon energy, $t^3$ equals $i\hbar^3\partial_W^3$. The edge part of $W^2\varepsilon$ thus changes by

$$\frac{(\hbar\theta)^3}{12}\,\partial_W^3\left[-C\sqrt{E_g-W}\right]=\frac{C(\hbar\theta)^3}{32}(E_g-W)^{-5/2},\qquad(\hbar\theta)^3=\frac{e^2E^2\hbar^2}{2\mu}.$$

Here $C$ sets the absorption above the gap $E_g$, $W^2\,\mathrm{Im}\,\varepsilon=C\sqrt{W-E_g}$. Adding the term with $W\to-W$, and subtracting a constant so that $\varepsilon$ stays finite at $W=0$, gives

$$\Delta\varepsilon=\frac{C(\hbar\theta)^3}{32W^2}\left[(E_g-W)^{-5/2}+(E_g+W)^{-5/2}-2E_g^{-5/2}\right].$$

For $W=0.80$ eV and the rough values $E_g=1.42$ eV, $\mu=0.055\,m_e$ and $C=4$ eV$^{3/2}$, one has $\hbar\theta=41$ meV and $\Delta\varepsilon=3.53\times10^{-5}$. A Kramers–Kronig integral over the field-induced absorption of the same band model, written with Airy functions, agrees to better than 1 %. The index change $\Delta\varepsilon/(2n)$ is $5.2\times10^{-6}$, or 1.9 % of the linear one. In this isotropic model it is the same for all polarisations, so the index along [001] does change, but not linearly. In GaAs itself heavy and light holes contribute differently to light polarised along the field and across it, so the size of the quadratic shift depends on polarisation; the model leaves this out. Being even in $E$, it cancels from the difference between shifts at $+E$ and $-E$. Closer to the gap the factor $(E_g-W)^{-5/2}$ makes it grow steeply.

**Carriers, heat and high fields.** Free electrons of density $N_e$ and mass $m$ add $-N_ee^2/(\epsilon_0m\omega^2)$ to $\varepsilon$. A rough residual density of $10^{15}$ cm$^{-3}$, with $m=0.067\,m_e$, lowers the index by $4.7\times10^{-6}$, 1.7 % of the linear shift, while the electrons are present. This is the intraband term alone. The same electrons also block transitions at the band edge, which at this wavelength lowers the index by roughly a further 40 % of that amount. A layer that holds the field has lost them, so this is at most an offset that appears when the layer is depleted. The charged donors left behind make the field vary by about 7 % across the 500 nm, for a static permittivity near 13. Carriers in the doped contacts matter more. The field must end on a charge of about $7\times10^{11}$ elementary charges per cm² on each side, some fourteen times the residual electrons in the layer. If the contacts of a reverse-biased p-i-n diode adjoin the core, these carriers are removed as the voltage rises. That raises the index for both in-plane polarisations, in the guide above by roughly an eighth to a fifth of the linear shift, depending on the masses and the gap of the contact layers. Heating can matter more: with a rough $dn/dT=2\times10^{-4}$ K$^{-1}$, a rise of 1.4 K equals the whole electro-optic change of the plane wave. In the guide about 1 K is enough if core and cladding warm alike, because the field acts on the core alone. In an unstrained cubic crystal it acts equally on all polarisations, so it drops out of the difference between $[1\bar10]$ and [110] for light along [001], but not out of the phase of a single polarisation.

The field is a quarter of a rough breakdown field of 0.4 MV/cm. Tunnelling across the gap is negligible: the exponent $\frac43(E_g/\hbar\theta)^{3/2}$, from the decay of the wave function through a triangular barrier, is 271. This simple barrier overstates it: a two-band barrier with the light-hole mass gives about 185, which is still far too large for tunnelling to matter. The numerical output lists the main values.

## Computed results

```
INPUTS (rough, GaAs-like)
index n                            3.40
r41                                1.40 pm/V
field along [001]                  0.10 MV/cm
wavelength                         1550 nm
photon energy                      0.7999 eV
device length                      3.0 mm
field layer thickness              500 nm
voltage across the layer           5.00 V
SYMMETRY
free constants, group -43m         1
free constants, group 432          0
INDEX SHIFTS
1/n^2                              0.086505
r41*E                              1.400e-05
formula n^3 r41 E/2                2.75128e-04
Maxwell, D along [110]             -2.75095e-04
Maxwell, D along [1-10]            2.75161e-04
Maxwell, |dn|, D along [001]       0.0e+00
Maxwell, D at 30 deg from [100]    -2.38243e-04
sum of [110] and [1-10] shifts     6.679e-08
formula (3/4) n^5 r41^2 E^2        6.679e-08
PHASE, D along [1-10]
phase over the device              3.346 rad
length for phase pi                2.817 mm
NEGLECTED EFFECTS
cladding index                     3.20
effective index of TE mode         3.3056
fraction of |E|^2 in the layer     0.740
overlap factor dNeff/dn            0.761
length for pi in the guide         3.70 mm
p44 (rough magnitude)              0.07
d14 (rough magnitude)              2.7 pm/V
strain part p44*d14                0.19 pm/V
strain part / r41                  14 %
band gap (rough)                   1.42 eV
reduced mass (rough)               0.055 m_e
edge strength C (rough)            4.0 eV^1.5
electro-optic energy hbar*theta    41.1 meV
quadratic d_eps, formula           3.527e-05
quadratic d_eps, Kramers-Kronig    3.529e-05
quadratic dn                       5.19e-06
quadratic dn / linear dn           1.9 %
residual carriers (rough)          1e+15 cm^-3
electron mass (rough)              0.067 m_e
carrier dn                         -4.73e-06
|carrier dn| / linear dn           1.7 %
dn/dT (rough)                      2e-04 1/K
heating that equals linear dn      1.38 K
breakdown field (rough)            0.4 MV/cm
field / breakdown field            0.25
tunnelling exponent                271
```
